\section*{The magnetic dipole hyperfine constant of a Dirac electron, derived twice}

\section{The decision}

A four-component calculation has delivered the radial functions $P$ and $Q$ of an orbital, and its hyperfine splitting is wanted. One may take the nonrelativistic route, which needs the density at the nucleus for an $s$ state and $\langle r^{-3}\rangle$ otherwise, or one may integrate the product $PQ$. For the 1s electron of hydrogenlike Rh$^{44+}$ with a point nucleus the first route, which must use the Schr\"odinger orbital because the Dirac density diverges at the origin, gives $0.0959$~eV per unit nuclear $g$ factor and the second $0.114$~eV, so the first is 16\% low relative to the second. The choice also decides what must be converged: in the second route the constant is linear in the small component $Q$, so with $P$ held fixed a uniform 1\% error in the scale of $Q$ is a 1\% error in the result.

The formula behind the second route is
\begin{equation}
A=\frac{g_I\mu_N}{c}\,\frac{\kappa}{j(j+1)}\int_0^\infty\frac{2PQ}{r^2}\,dr ,
\label{eq:A}
\end{equation}
where $A$ is defined by $H_{\rm eff}=A\,\mathbf I\cdot\mathbf J$. It holds for every nonzero integer $\kappa$ for which the integral converges.

\section{Conventions}

Atomic units are used in the algebra, with $\mu_0/4\pi=1/c^2$ and electron charge $-1$. The nuclear moment is $\boldsymbol\mu=g_I\mu_N\mathbf I$, with $\mu_N=1/(2m_p)$. The electron moves in a central potential energy $V(r)$ and has the spinor
\begin{equation}
\psi=\frac1r\begin{pmatrix}P\,\chi_{\kappa m}\\ iQ\,\chi_{-\kappa m}\end{pmatrix},
\qquad \int_0^\infty(P^2+Q^2)\,dr=1 .
\label{eq:psi}
\end{equation}
The spin-angle functions $\chi_{\kappa m}$ are normalized eigenfunctions of $\mathbf J^2$ and $J_z$, where $\mathbf J=\mathbf L+\boldsymbol\sigma/2$ and $j=|\kappa|-\tfrac12$. The number $\kappa$ is defined by
\begin{equation}
\boldsymbol\sigma\cdot\mathbf L\,\chi_{\kappa m}=-(\kappa+1)\chi_{\kappa m},
\label{eq:kappa}
\end{equation}
so that $\kappa=-(l+1)$ for $j=l+\frac12$ and $\kappa=l$ for $j=l-\frac12$.

Let $\hat{\mathbf r}=\mathbf r/r$ and $\sigma_r=\boldsymbol\sigma\cdot\hat{\mathbf r}$. This operator commutes with $\mathbf J$, is odd under parity and satisfies $\sigma_r^2=1$. It therefore keeps $j$ and $m$ but changes $l$ to the other value allowed for that $j$, which means $\kappa\to-\kappa$. The phases are chosen so that
\begin{equation}
\sigma_r\chi_{\kappa m}=-\chi_{-\kappa m}.
\label{eq:sr}
\end{equation}

The sign of $PQ$ depends on the factor $+i$ in \eqref{eq:psi}, so the radial equations that go with it are needed. From $(\boldsymbol\sigma\cdot\mathbf r)(\boldsymbol\sigma\cdot\mathbf p)=\mathbf r\cdot\mathbf p+i\boldsymbol\sigma\cdot\mathbf L$ and $\sigma_r^2=1$,
\begin{equation}
\boldsymbol\sigma\cdot\mathbf p=-i\sigma_r\left(\partial_r-\frac{\boldsymbol\sigma\cdot\mathbf L}{r}\right).
\end{equation}
Acting on $(P/r)\chi_\kappa$, and using \eqref{eq:kappa} and then \eqref{eq:sr}, this gives
\begin{equation}
-i\sigma_r\left[\Big(\frac Pr\Big)'+\frac{(\kappa+1)P}{r^2}\right]\chi_\kappa
=\frac ir\left(P'+\frac{\kappa P}{r}\right)\chi_{-\kappa}.
\end{equation}
The same rule with $\kappa\to-\kappa$ and $P\to iQ$ gives $\frac1r(-Q'+\kappa Q/r)\chi_\kappa$. With $\varepsilon$ the energy without the rest energy, the Dirac equation becomes
\begin{align}
c\left(-Q'+\frac{\kappa Q}{r}\right)&=(\varepsilon-V)P, \label{eq:rad1}\\
c\left(P'+\frac{\kappa P}{r}\right)&=(\varepsilon+2c^2-V)Q. \label{eq:rad2}
\end{align}
A program that stores the lower component as $-iQ$ has the opposite sign of $Q$, and \eqref{eq:A} then needs a minus sign.

\section{First derivation: operator algebra}

For charge $-1$, minimal coupling replaces $\mathbf p$ by $\mathbf p+\mathbf A$. The Dirac Hamiltonian is linear in $\mathbf p$, so the added term is $c\,\boldsymbol\alpha\cdot\mathbf A$, with no $\mathbf A^2$ term. A point dipole at the origin has $\mathbf A=\boldsymbol\mu\times\mathbf r/(c^2r^3)$. Cyclic permutation of the triple product gives
\begin{equation}
c\,\boldsymbol\alpha\cdot\mathbf A
=\frac1c\,\boldsymbol\mu\cdot\mathbf T,\qquad
\mathbf T=\frac{\hat{\mathbf r}\times\boldsymbol\alpha}{r^2}.
\label{eq:T}
\end{equation}

To first order we need $\mathbf T$ within the $2j+1$ states of one level. By the Wigner--Eckart theorem a vector operator is there a multiple of the angular momentum, $\mathbf T=t\,\mathbf J$. Since $\mathbf J$ does not lead out of the level, multiplying by $\mathbf J$ from the right and taking the expectation value gives
\begin{equation}
t=\frac{\langle\mathbf T\cdot\mathbf J\rangle}{j(j+1)},\qquad
A=\frac{g_I\mu_N}{c}\,t .
\label{eq:t}
\end{equation}

The matrix $\boldsymbol\alpha$ couples upper and lower components, so
\begin{equation}
r^2\psi^\dagger(\hat{\mathbf r}\times\boldsymbol\alpha)\psi
=iPQ\,\chi_\kappa^\dagger(\hat{\mathbf r}\times\boldsymbol\sigma)\chi_{-\kappa}
-iPQ\,\chi_{-\kappa}^\dagger(\hat{\mathbf r}\times\boldsymbol\sigma)\chi_\kappa .
\label{eq:cross}
\end{equation}
The product rule of the Pauli matrices gives $\boldsymbol\sigma\sigma_r=\hat{\mathbf r}+i\,\hat{\mathbf r}\times\boldsymbol\sigma$. Taking the cross product with $\hat{\mathbf r}$ from the left removes the first term, and $\hat{\mathbf r}\times(\hat{\mathbf r}\times\boldsymbol\sigma)=\hat{\mathbf r}\sigma_r-\boldsymbol\sigma$, hence
\begin{equation}
(\hat{\mathbf r}\times\boldsymbol\sigma)\sigma_r=i(\hat{\mathbf r}\sigma_r-\boldsymbol\sigma),
\qquad
\sigma_r(\hat{\mathbf r}\times\boldsymbol\sigma)=-i(\hat{\mathbf r}\sigma_r-\boldsymbol\sigma).
\end{equation}
The second relation is the Hermitian conjugate of the first. Now insert $\chi_{-\kappa}=-\sigma_r\chi_\kappa$ into \eqref{eq:cross}. The first term has the factor $i\cdot(-1)\cdot i=1$ and the second $(-i)\cdot(-1)\cdot(-i)=1$. The two are equal and add:
\begin{equation}
r^2\psi^\dagger(\hat{\mathbf r}\times\boldsymbol\alpha)\psi
=2PQ\,\chi_\kappa^\dagger(\hat{\mathbf r}\sigma_r-\boldsymbol\sigma)\chi_\kappa .
\label{eq:add}
\end{equation}
The same algebra holds when the two spinors have different $m$, as is needed when $\mathbf J$ acts on the right one.

The scalar product with $\mathbf J$ has two parts. Because $\hat{\mathbf r}\cdot\mathbf L=0$,
\begin{equation}
\sigma_r\,\hat{\mathbf r}\cdot\mathbf J=\sigma_r\left(0+\tfrac12\sigma_r\right)=\tfrac12 .
\end{equation}
Because $\boldsymbol\sigma^2=3$, acting on $\chi_\kappa$ gives
\begin{equation}
\boldsymbol\sigma\cdot\mathbf J=\boldsymbol\sigma\cdot\mathbf L+\tfrac32=-(\kappa+1)+\tfrac32=\tfrac12-\kappa .
\end{equation}
The difference is
\begin{equation}
(\hat{\mathbf r}\sigma_r-\boldsymbol\sigma)\cdot\mathbf J\,\chi_\kappa=\kappa\,\chi_\kappa .
\end{equation}
The volume element $r^2dr\,d\Omega$ cancels the $1/r^2$ of the density and leaves the $1/r^2$ of $\mathbf T$. Thus $\langle\mathbf T\cdot\mathbf J\rangle=\kappa\int2PQ/r^2\,dr$, and \eqref{eq:t} becomes \eqref{eq:A}. The sign of $\kappa$ was never specified.

\section{Second derivation: the field of the electron's current}

One can instead ask what magnetic field the electron makes at the nucleus. Its electric current density is $\mathbf j_e=-c\,\psi^\dagger\boldsymbol\alpha\psi$, which is steady in a stationary state. The Biot--Savart law at the origin reads
\begin{equation}
\mathbf B(0)=\frac1{c^2}\int\frac{\mathbf r\times\mathbf j_e}{r^3}\,d^3r ,
\label{eq:BS}
\end{equation}
and the energy of the dipole is $-\boldsymbol\mu\cdot\mathbf B(0)$.

Take the state $m=j$ and set $\lambda=j-\frac12=|\kappa|-1$. For negative $\kappa$ the orbital quantum number is $\lambda$, and $m=\lambda+\frac12$ requires maximal orbital projection and spin up. With $Y=Y_{\lambda\lambda}$, the functions for $-|\kappa|$ and $+|\kappa|$ are, by \eqref{eq:sr},
\begin{equation}
u=\begin{pmatrix}Y\\0\end{pmatrix},\qquad
v=-\sigma_ru=-\begin{pmatrix}\cos\theta\,Y\\ \sin\theta\,e^{i\phi}Y\end{pmatrix}.
\end{equation}
The azimuthal Pauli matrix $\sigma_\phi=-\sin\phi\,\sigma_x+\cos\phi\,\sigma_y$ has the upper right element $-ie^{-i\phi}$, so
\begin{equation}
u^\dagger\sigma_\phi v=i\sin\theta\,|Y|^2 .
\end{equation}
If $\kappa<0$, the upper component contains $u$ and the lower $v$, and
\begin{equation}
r^2\psi^\dagger\alpha_\phi\psi=iPQ\,u^\dagger\sigma_\phi v+\text{c.c.}=-2PQ\sin\theta\,|Y|^2 .
\end{equation}
If $\kappa>0$, $u$ and $v$ change places. The matrix element is then replaced by its complex conjugate and the sign reverses. Both cases are contained in
\begin{equation}
r^2\psi^\dagger\alpha_\phi\psi=\operatorname{sgn}(\kappa)\,2PQ\sin\theta\,|Y|^2 .
\label{eq:current}
\end{equation}

The $z$ component of $\mathbf r\times\mathbf j_e$ is $r\sin\theta$ times the azimuthal current, so \eqref{eq:BS} gives
\begin{equation}
B_z(0)=-\frac{\operatorname{sgn}(\kappa)}{c}\,\langle\sin^2\theta\rangle\int_0^\infty\frac{2PQ}{r^2}\,dr .
\end{equation}
The average is over $|Y|^2\propto\sin^{2\lambda}\theta$. With $S_n=\int_0^\pi\sin^n\theta\,d\theta$, integration by parts gives $S_n=(n-1)(S_{n-2}-S_n)$, or $S_n=\frac{n-1}{n}S_{n-2}$. Therefore
\begin{equation}
\langle\sin^2\theta\rangle=\frac{S_{2\lambda+3}}{S_{2\lambda+1}}
=\frac{2\lambda+2}{2\lambda+3}=\frac{2|\kappa|}{2|\kappa|+1}=\frac{|\kappa|}{j+1},
\end{equation}
where the last step uses $|\kappa|=j+\frac12$.

For nuclear projection $M_I$, the energy $-g_I\mu_NM_IB_z(0)$ must equal the diagonal element $A\,M_I\,j$ of $A\,\mathbf I\cdot\mathbf J$. Since $\operatorname{sgn}(\kappa)|\kappa|=\kappa$, dividing by $M_Ij$ again gives \eqref{eq:A}.

This route shows the meaning of the sign. In the 1s state $\kappa$ and $PQ$ are both negative, so by \eqref{eq:current} the probability circulates in the positive sense about $\mathbf J$. The charge is negative, so the field at the nucleus is opposite to $\mathbf J$. For $g_I>0$ the energy is lowest with $\mathbf I$ opposed to $\mathbf J$, which means $A>0$.

\section{What each derivation assumes}

The starting points are equivalent: inserting $\mathbf j_e$ into $-\boldsymbol\mu\cdot\mathbf B(0)$ reproduces the expectation value of \eqref{eq:T}. They differ in what is put in afterwards.

The first derivation assumes minimal coupling and the proportionality of $\mathbf T$ to $\mathbf J$. It needs no explicit angular function, and $\kappa$ enters through its defining eigenvalue. The second assumes magnetostatics for the expectation value of the current and evaluates one state. Alone it gives one diagonal energy; that this fixes the whole matrix rests on rotational invariance, through the form $A\,\mathbf I\cdot\mathbf J$.

Neither derivation uses the radial equations to obtain \eqref{eq:A}. The angular factor holds for any $P$ and $Q$ in \eqref{eq:psi}, including approximate ones; the numerical check tests this with trial functions, and tests the full operator for $\kappa=\pm1$ to $\pm4$.

Both share these limits:
\begin{itemize}
\item The treatment is first order within one level. In a Coulomb field the levels $\kappa$ and $-\kappa$ of equal $n$ are degenerate, but they have opposite parity. The hyperfine operator is even, so it does not mix them.
\item There is one electron. In a mean field with one electron outside closed shells, the closed shells add nothing, because the trace of $\mathbf J$ over a full shell vanishes. Their polarization by the outer electron is left out.
\item The nuclear moment is a point. Nuclear recoil and the corrections of quantum electrodynamics are left out.
\end{itemize}

\section{The nonrelativistic limit}

When $|\varepsilon-V|\ll2c^2$, equation \eqref{eq:rad2} gives $Q\approx(P'+\kappa P/r)/(2c)$. For a Coulomb potential this condition fails at $r\lesssim Z/(2c^2)$, a region that shrinks to the origin as $Z/c\to0$. Below, the approximation is used at all $r$ and $P$ is taken to be the Schr\"odinger radial function. The program checks that this gives the correct limit: with $c$ enlarged 100 times, the formulas below agree with \eqref{eq:A} to better than $10^{-4}$ of their value for the six states tabulated later. With $PP'/r^2=(P^2/2r^2)'+P^2/r^3$,
\begin{equation}
\int_0^\infty\frac{2PQ}{r^2}\,dr\approx\frac1c\left\{\left[\frac{P^2}{2r^2}\right]_0^\infty+(\kappa+1)\int_0^\infty\frac{P^2}{r^3}\,dr\right\}.
\end{equation}
For $l>0$, $P\propto r^{l+1}$ near the origin and the boundary term vanishes. Since $\kappa(\kappa+1)=l(l+1)$ for both values of $j$,
\begin{equation}
A\approx\frac{g_I\mu_N}{c^2}\,\frac{l(l+1)}{j(j+1)}\,\langle r^{-3}\rangle .
\end{equation}
For $s$ states $\kappa+1=0$, so the $r^{-3}$ terms cancel in the integrand before integration. The boundary term is $-R(0)^2/2$ with $R=P/r$, and the angular factor is $-4/3$:
\begin{equation}
A\approx\frac{2}{3}\,\frac{g_I\mu_N}{c^2}\,R(0)^2 .
\end{equation}
This is the Fermi contact term. It appears without a delta function in the Hamiltonian.

\section{A point Coulomb charge}

For $V=-Z/r$ and $\kappa=-1$, try $P=Nr^\gamma e^{-Zr}$ and $Q=qP$. The $1/r$ terms of \eqref{eq:rad1} and \eqref{eq:rad2} give
\begin{equation}
q=-\frac{Z}{c(1+\gamma)}=-\frac{c(1-\gamma)}{Z},\qquad \gamma=\sqrt{1-Z^2/c^2}.
\end{equation}
The constant terms, $cqZ=\varepsilon$ and $-cZ=(\varepsilon+2c^2)q$, are both satisfied by $\varepsilon=-c^2(1-\gamma)$. The product of the two forms of $q$ is $q^2=(1-\gamma)/(1+\gamma)$, so normalization gives $\int P^2dr=1/(1+q^2)=(1+\gamma)/2$. Using gamma functions,
\begin{align}
\int_0^\infty\frac{2PQ}{r^2}\,dr
&=2q\,\frac{1+\gamma}{2}\,\frac{(2Z)^2\,\Gamma(2\gamma-1)}{\Gamma(2\gamma+1)}
=q(1+\gamma)\frac{2Z^2}{\gamma(2\gamma-1)}\nonumber\\
&=-\frac{2Z^3}{c\,\gamma(2\gamma-1)} .
\label{eq:1s}
\end{align}
As $\gamma\to1$ this becomes $-2Z^3/c$, so relativity multiplies the 1s constant by $1/[\gamma(2\gamma-1)]$.

For general $\kappa$, $P$ and $Q$ start as $r^\gamma$ with $\gamma=\sqrt{\kappa^2-Z^2/c^2}$. The integrand then behaves as $r^{2\gamma-2}$, and convergence requires $\gamma>\frac12$. For $|\kappa|=1$ this means $Z<\sqrt3\,c/2\approx118.7$, although the point-charge 1s state exists up to $Z=c$. In the 1s integral at $r\ll1/Z$, successive decades of radius are in the ratio $10^{-(2\gamma-1)}$; the decade from $10^{-9}$ to $10^{-8}$ bohr contributes 0.64 times the next one out at $Z=110$, but 1.51 times at $Z=125$. Beyond this limit, the point model has no finite first-order constant for $|\kappa|=1$; for $|\kappa|\ge2$ the condition $\gamma>\frac12$ holds for all $Z\le c$.

\section{Hydrogenlike rhodium}

For Rh$^{44+}$, $Z=45$ and $\gamma=0.944545$ in the 1s state. The integral \eqref{eq:1s} is $-5655.4$~\AA$^{-2}$, and the prefactor $\mu_N/c$ is $1.51419\times10^{-5}$~eV\,\AA$^2$. Hence
\begin{equation}
\frac{A}{g_I}=1.51419\times10^{-5}\times\left(-\frac43\right)\times(-5655.4)\ \text{eV}=0.114\ \text{eV},
\end{equation}
which corresponds to 27.6~THz. The enhancement is $1/(0.944545\times0.889090)=1.191$. The small component carries 2.8\% of the norm, but $Q/P=-0.169$ enters the integral linearly.

The other states follow in the same way. The last column is the ratio to the nonrelativistic value.

\begin{center}
\begin{tabular}{lrrrr}
\hline
State & $\frac{\kappa}{j(j+1)}$ & $\int\frac{2PQ}{r^2}dr$ & $A/g_I$ & Ratio\\
 & & (\AA$^{-2}$) & ($10^{-3}$ eV) & \\
\hline
$1s_{1/2}$ & $-1.333$ & $-5655$ & $114$ & 1.19\\
$2s_{1/2}$ & $-1.333$ & $-759$ & $15.3$ & 1.28\\
$2p_{1/2}$ & $1.333$ & $248$ & $5.01$ & 1.25\\
$2p_{3/2}$ & $-0.533$ & $-102$ & $0.825$ & 1.03\\
$3d_{3/2}$ & $0.533$ & $18.4$ & $0.148$ & 1.04\\
$3d_{5/2}$ & $-0.343$ & $-11.9$ & $0.0617$ & 1.01\\
\hline
\end{tabular}
\end{center}

The integral changes sign with $\kappa$, and the product is positive in all six states. The $2p_{1/2}$ enhancement is close to that of $2s_{1/2}$ and far above that of $2p_{3/2}$. Both $j=\frac12$ states have the same $\gamma$ and hence the same power $r^{2\gamma-2}$ at the origin. This power alone does not fix the ratio: the 1s state has the same $\gamma$ and a ratio of 1.19.

For the level energies, $\mathbf I\cdot\mathbf J=\frac12[F(F+1)-I(I+1)-j(j+1)]$. Neighbouring levels $F$ and $F-1$ therefore differ by $AF$. With nuclear spin $I=\frac12$ the upper value is $F=j+\frac12$ and the splitting is $A(j+\frac12)$. Per unit $g_I$ this is $0.114$~eV for 1s and $2\times0.000825=0.00165$~eV for $2p_{3/2}$. A negative $g_I$ reverses the order of the levels.

About 96\% of the 1s integral comes from inside the mean radius, $0.0170$~\AA. A sphere of radius $0.00005$~\AA, chosen as a rough nuclear size, contributes 1.5\%. This share is neither a calculated nuclear-size correction nor a bound on one, but it indicates that the third digit of the 1s constant should not be trusted in the point model. A uniformly charged sphere of radius $0.000058$~\AA, about the size of the rhodium nucleus, lowers the 1s constant by 1.4\%; with the moment also spread uniformly through that sphere the reduction is 1.8\%, to $0.112$~eV, and the nonrelativistic point value is then about 14.5\% low instead of 16\%. The same model lowers the $2s_{1/2}$ constant by 1.9\% and the $2p_{1/2}$ constant by 0.1\%. A grid or basis for this property has to describe both $P$ and $Q$ well inside the mean radius.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Hydrogenlike Rh44+, point nucleus, Z = 45
speed of light: 137.035999 a.u.
nuclear magneton: 2.723085e-04 a.u.
prefactor mu_N/c: 1.514187e-05 eV angstrom^2
1s gamma: 0.944545
1s ratio Q/P: -0.168873
1s weight of Q^2: 0.027727
1s integral 2PQ/r^2, quadrature: -5655.3782 angstrom^-2
1s integral 2PQ/r^2, closed form: -5655.3782 angstrom^-2
1s enhancement 1/(gamma(2gamma-1)): 1.190779
State table; energies per unit g_I; splitting for I = 1/2
1s1/2: kappa = -1, kappa/(j(j+1)) = -1.333333
  integral 2PQ/r^2 = -5655.3782 angstrom^-2
  A/g_I = 1.14177e-01 eV, nonrelativistic 9.58846e-02 eV, ratio 1.1908
  splitting/g_I = 1.14177e-01 eV
2s1/2: kappa = -1, kappa/(j(j+1)) = -1.333333
  integral 2PQ/r^2 = -758.5575 angstrom^-2
  A/g_I = 1.53146e-02 eV, nonrelativistic 1.19856e-02 eV, ratio 1.2778
  splitting/g_I = 1.53146e-02 eV
2p1/2: kappa = 1, kappa/(j(j+1)) = 1.333333
  integral 2PQ/r^2 = 248.1015 angstrom^-2
  A/g_I = 5.00896e-03 eV, nonrelativistic 3.99519e-03 eV, ratio 1.2537
  splitting/g_I = 5.00896e-03 eV
2p3/2: kappa = -2, kappa/(j(j+1)) = -0.533333
  integral 2PQ/r^2 = -102.1537 angstrom^-2
  A/g_I = 8.24959e-04 eV, nonrelativistic 7.99038e-04 eV, ratio 1.0324
  splitting/g_I = 1.64992e-03 eV
3d3/2: kappa = 2, kappa/(j(j+1)) = 0.533333
  integral 2PQ/r^2 = 18.3780 angstrom^-2
  A/g_I = 1.48415e-04 eV, nonrelativistic 1.42051e-04 eV, ratio 1.0448
  splitting/g_I = 2.96830e-04 eV
3d5/2: kappa = -3, kappa/(j(j+1)) = -0.342857
  integral 2PQ/r^2 = -11.8833 angstrom^-2
  A/g_I = 6.16920e-05 eV, nonrelativistic 6.08791e-05 eV, ratio 1.0134
  splitting/g_I = 1.85076e-04 eV
1s A/(g_I h): 27.6080 THz
1s mean radius: 0.016987 angstrom
share of 1s integral inside mean radius: 95.55 %
chosen nuclear-size radius: 0.00005 angstrom
share of 1s integral inside that radius: 1.50 %
largest Z for a convergent |kappa|=1 integral: 118.677
inner/outer decade ratio, Z=110: 0.6416
inner/outer decade ratio, Z=125: 1.5149
largest relative error, 3D matrices, kappa -4..4: 6.3e-15
largest relative error, trial functions: 4.7e-15
largest relative Dirac-equation residual: 1.6e-08
\end{verbatim}
